# The Hylleraas Functional and Quadratic Amplitude Errors in Local MP2: verification in Python

```python
"""Hylleraas functional and the quadratic effect of amplitude errors.

Result under test, for H0 phi0 = E0 phi0 (lowest state) and perturbation V:
  J[chi] = <chi|H0-E0|chi> + 2 Re<chi|V-E1|phi0>
         = E2 + <delta|H0-E0|delta>  >=  E2,   delta = chi - chi1,
with E1, E2 the first- and second-order energies, chi1 the first-order state.
Closed-shell MP2 form: J = 2<t,K> + <t,A t>, where
  t[i,j,a,b]  double-excitation amplitudes (i,j occupied; a,b virtual),
  K[i,j,a,b]  integrals (ia|jb),
  A           the operator H0-E0 acting on amplitudes,
  <x,y>       sum of (2 x[ijab] - x[ijba]) y[ijab].
Local truncation keeps t[i,j] inside a pair domain with projector P[i,j].
Energies are in hartree (Eh).
"""
import numpy as np
from scipy.constants import physical_constants, N_A
from pyscf import gto, scf, mp, lo, ao2mo

scf.hf.MUTE_CHKFILE = True
HARTREE_KJMOL = physical_constants["Hartree energy"][0] * N_A / 1000
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
rng = np.random.default_rng(7)


def run_hf(atoms, basis):
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-7
    mf.kernel()
    assert mf.converged
    return mol, mf


def inner(x, y):
    return float(np.sum((2 * x - x.transpose(0, 1, 3, 2)) * y))


def apply_a(t, f_occ, f_vir):
    left = np.tensordot(f_occ, t, axes=(1, 0))
    right = np.tensordot(f_occ, t, axes=(1, 1)).transpose(1, 0, 2, 3)
    return f_vir @ t + t @ f_vir - left - right


def j_amplitudes(t, k, f_occ, f_vir):
    return 2 * inner(t, k) + inner(t, apply_a(t, f_occ, f_vir))


# ---------- Part 1: explicit many-electron states of an H4 chain ----------
def annihilator(mode, n_modes):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    out = np.eye(1)
    for m in range(n_modes):
        factor = sign if m < mode else lower if m == mode else np.eye(2)
        out = np.kron(out, factor)
    return out


def quadratic_coefficient(func, h=0.01):
    """Coefficient of x**2 in func(x), five-point central differences."""
    return (-func(2 * h) + 16 * func(h) - 30 * func(0.0)
            + 16 * func(-h) - func(-2 * h)) / (24 * h * h)


def j_states(chi, ref, h0, v):
    e0, e1 = ref @ h0 @ ref, ref @ v @ ref
    quad = np.vdot(chi, h0 @ chi - e0 * chi).real
    return quad + 2 * np.vdot(chi, v @ ref - e1 * ref).real


h4_positions = [0.0, 0.8, 2.0, 2.8]
_, mf4 = run_hf([("H", (0.0, 0.0, z)) for z in h4_positions], "sto-3g")


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


# noncanonical orbitals: mix occupied pair and virtual pair separately
orb = np.hstack([mf4.mo_coeff[:, :2] @ rotation(0.4),
                 mf4.mo_coeff[:, 2:] @ rotation(0.7)])
h_core = orb.T @ mf4.get_hcore() @ orb
fock4 = orb.T @ mf4.get_fock() @ orb
eri4 = ao2mo.restore(1, ao2mo.kernel(mf4._eri, orb), 4)

ann = [annihilator(m, 8) for m in range(8)]
n_up = sum(np.diag(ann[m].T @ ann[m]) for m in range(0, 8, 2))
n_dn = sum(np.diag(ann[m].T @ ann[m]) for m in range(1, 8, 2))
sector = np.where((np.abs(n_up - 2) < 1e-9) & (np.abs(n_dn - 2) < 1e-9))[0]
dim = len(sector)
gen = np.zeros((4, 4, dim, dim))     # spin-summed excitation operators
for p in range(4):
    for q in range(4):
        full = sum(ann[2 * p + s].T @ ann[2 * q + s] for s in (0, 1))
        gen[p, q] = full[np.ix_(sector, sector)]

ham = np.einsum("pq,pqxy->xy", h_core, gen)
ham += 0.5 * np.einsum("pqrs,pqxy,rsyz->xz", eri4, gen, gen, optimize=True)
ham -= 0.5 * np.einsum("pqqs,psxy->xy", eri4, gen)
h0 = np.einsum("pq,pqxy->xy", fock4, gen)
v = ham - h0
phi0 = np.zeros(dim)
phi0[np.argmax(np.diag(gen[0, 0] + gen[1, 1]))] = 1.0
e0, e1 = phi0 @ h0 @ phi0, phi0 @ v @ phi0
levels, states = np.linalg.eigh(h0)
assert np.linalg.norm(h0 @ phi0 - e0 * phi0) < 1e-6
assert abs(levels[0] - e0) < 1e-8 and levels[1] - levels[0] > 0.1

# second-order energy from its definition, as eigenvalue curvature
e2_h4 = quadratic_coefficient(lambda x: np.linalg.eigvalsh(h0 + x * v)[0])
chi1 = -np.linalg.pinv(h0 - e0 * np.eye(dim), rcond=1e-7) @ (
    v @ phi0 - e1 * phi0)
assert abs(j_states(chi1, phi0, h0, v) - e2_h4) < 1e-7
assert abs(phi0 @ v @ chi1 - e2_h4) < 1e-7

# J is the second-order term of the Rayleigh quotient, for complex trials
for trial in range(5):
    chi = 0.05 * (rng.normal(size=dim) + 1j * rng.normal(size=dim))

    def rayleigh(x):
        psi = phi0 + x * chi
        top = np.vdot(psi, (h0 + x * v) @ psi).real
        return top / np.vdot(psi, psi).real

    j_trial = j_states(chi, phi0, h0, v)
    delta = chi - chi1
    excess = np.vdot(delta, h0 @ delta - e0 * delta).real
    assert abs(quadratic_coefficient(rayleigh) - j_trial) < 1e-6
    assert abs(j_trial - e2_h4 - excess) < 1e-7
    assert j_trial > e2_h4

# for the highest state of H0 the inequality is reversed
top_state = states[:, -1]
assert levels[-1] - levels[-2] > 1e-3
e2_top = quadratic_coefficient(
    lambda x: np.linalg.eigvalsh(h0 + x * v)[-1], h=0.002)
top_shift = top_state @ v @ top_state
chi1_top = -np.linalg.pinv(h0 - levels[-1] * np.eye(dim), rcond=1e-7) @ (
    v @ top_state - top_shift * top_state)
assert abs(j_states(chi1_top, top_state, h0, v) - e2_top) < 1e-5
for trial in range(5):
    chi_top = chi1_top + 0.1 * rng.normal(size=dim)
    j_top = j_states(chi_top, top_state, h0, v)
    assert j_top < e2_top

# amplitude formulas against the explicit states; singles decouple
k4 = eri4[:2, 2:, :2, 2:].transpose(0, 2, 1, 3)
t4 = 0.1 * rng.normal(size=(2, 2, 2, 2))
t4 = t4 + t4.transpose(1, 0, 3, 2)
chi_t = np.zeros(dim)
for i in range(2):
    for a in range(2):
        single = gen[a + 2, i] @ phi0
        assert abs(single @ v @ phi0) < 1e-6
        for j in range(2):
            for b in range(2):
                double = gen[a + 2, i] @ (gen[b + 2, j] @ phi0)
                chi_t += 0.5 * t4[i, j, a, b] * double
j_formula = j_amplitudes(t4, k4, fock4[:2, :2], fock4[2:, 2:])
j_explicit = j_states(chi_t, phi0, h0, v)
assert abs(inner(t4, t4) - chi_t @ chi_t) < 1e-10
assert abs(inner(t4, k4) - chi_t @ v @ phi0) < 1e-7
assert abs(j_formula - j_explicit) < 1e-6

print("H4 chain, STO-3G, positions (angstrom):", h4_positions)
print(f"H4 determinants in the space: {dim}")
print(f"H4 E2 from eigenvalue curvature: {e2_h4:.8f} Eh")
print(f"H4 E2 from J at first-order state: "
      f"{j_states(chi1, phi0, h0, v):.8f} Eh")
print(f"H4 J, random doubles, explicit states: {j_explicit:.8f} Eh")
print(f"H4 J, same doubles, amplitude formula: {j_formula:.8f} Eh")
print(f"H4 highest state: E2 = {e2_top:.5f} Eh, trial J = {j_top:.5f} Eh")

# ---------- Part 2: local MP2 for propane ----------
cc_bond, ch_bond = 1.53, 1.09
u = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
atoms = [("C", np.zeros(3)), ("C", cc_bond * u[0]), ("C", cc_bond * u[1])]
atoms += [("H", ch_bond * u[k]) for k in (2, 3)]
for end in (0, 1):
    atoms += [("H", cc_bond * u[end] - ch_bond * u[k])
              for k in range(4) if k != end]
mol, mf = run_hf([(s, tuple(map(float, x))) for s, x in atoms], "6-31g*")
n_core, n_occ = 3, mol.nelectron // 2
c_vir = mf.mo_coeff[:, n_occ:]
e_vir = mf.mo_energy[n_occ:]
f_vir = np.diag(e_vir)
c_loc = lo.Boys(mol, mf.mo_coeff[:, n_core:n_occ]).kernel()
f_occ = c_loc.T @ mf.get_fock() @ c_loc
n_val, n_vir = c_loc.shape[1], c_vir.shape[1]
k_int = ao2mo.general(mf._eri, (c_loc, c_vir, c_loc, c_vir), compact=False)
k_int = k_int.reshape(n_val, n_vir, n_val, n_vir).transpose(0, 2, 1, 3)
k_int = np.ascontiguousarray(k_int)
vir_sum = e_vir[:, None] + e_vir[None, :]


def closed_form_amplitudes(f_matrix):
    """Solve K + A t = 0 by diagonalizing the occupied Fock block."""
    w, rot = np.linalg.eigh(f_matrix)
    kc = np.einsum("ijab,ik,jl->klab", k_int, rot, rot, optimize=True)
    tc = -kc / (vir_sum - w[:, None, None, None] - w[None, :, None, None])
    return np.einsum("klab,ik,jl->ijab", tc, rot, rot, optimize=True)


f_diag = np.diag(f_occ)
denominators = vir_sum - f_diag[:, None, None, None] \
    - f_diag[None, :, None, None]


def solve_in_domain(proj):
    """Conjugate gradients for P(K + A t) = 0 with t inside the domain."""
    def cut(x):
        return proj @ x @ proj

    t = np.zeros_like(k_int)
    res = -cut(k_int)
    z = cut(res / denominators)
    step = z.copy()
    rz = np.sum(res * z)
    for _ in range(100):
        a_step = cut(apply_a(step, f_occ, f_vir))
        alpha = rz / np.sum(step * a_step)
        t += alpha * step
        res -= alpha * a_step
        if np.linalg.norm(res) < 1e-9:
            return t
        z = cut(res / denominators)
        rz_new = np.sum(res * z)
        step = z + (rz_new / rz) * step
        rz = rz_new
    raise RuntimeError("amplitude equations did not converge")


def j_of(t):
    return j_amplitudes(t, k_int, f_occ, f_vir)


t_exact = closed_form_amplitudes(f_occ)
e2 = inner(t_exact, k_int)
e2_reference = mp.MP2(mf, frozen=n_core).kernel()[0]
assert abs(e2 - e2_reference) < 1e-7
assert abs(j_of(t_exact) - e2) < 1e-9
norm_exact = np.sqrt(inner(t_exact, t_exact))
d_min = 2 * (e_vir[0] - mf.mo_energy[n_occ - 1])
d_max = 2 * (e_vir[-1] - mf.mo_energy[n_core])
assert d_min > 0

# untruncated iterative solution in localized orbitals
identity = np.broadcast_to(np.eye(n_vir), (n_val, n_val, n_vir, n_vir))
assert abs(inner(solve_in_domain(identity), k_int) - e2) < 1e-7


def analyse(proj):
    t_loc = solve_in_domain(proj)
    t_cut = proj @ t_exact @ proj
    q = t_exact - t_cut
    delta_t = t_loc - t_exact
    energy = j_of(t_loc)
    err = energy - e2
    q_norm2 = inner(q, q)
    cut_err = j_of(t_cut) - e2
    lin_err = inner(t_cut, k_int) - e2
    tiny = 1e-10
    assert abs(inner(t_loc, k_int) - energy) < 1e-7
    assert abs(err - inner(delta_t, apply_a(delta_t, f_occ, f_vir))) < 1e-9
    assert abs(cut_err - inner(q, apply_a(q, f_occ, f_vir))) < 1e-9
    assert d_min * q_norm2 - tiny <= err <= cut_err + tiny
    assert cut_err <= d_max * q_norm2 + tiny
    return energy, err, np.sqrt(q_norm2), cut_err, lin_err


# pair natural orbitals from amplitudes without occupied couplings
t_start = -k_int / denominators
pno = {}
for i in range(n_val):
    for j in range(i + 1):
        x = t_start[i, j]
        y = 2 * x - x.T
        density = (1 if i == j else 2) * (y @ x.T + y.T @ x)
        pno[i, j] = np.linalg.eigh(0.5 * (density + density.T))

print(f"Propane MP2/6-31G*: C-C {cc_bond} angstrom, C-H {ch_bond} angstrom")
print(f"Frozen core / valence / virtual orbitals: {n_core} / {n_val} / "
      f"{n_vir}")
print(f"Hartree-Fock energy: {mf.e_tot:.6f} Eh")
print(f"Exact E2 (all amplitudes): {e2:.8f} Eh = "
      f"{e2 * HARTREE_KJMOL:.3f} kJ/mol")
print(f"Norm of exact first-order function: {norm_exact:.5f}")
print(f"Double-excitation energies: D_min {d_min:.4f}, D_max {d_max:.4f} Eh")

scaled = 0.9 * t_exact
j_loss = 1 - j_of(scaled) / e2
lin_loss = 1 - inner(scaled, k_int) / e2
assert abs(j_loss - 0.01) < 1e-7 and abs(lin_loss - 0.1) < 1e-7
print(f"Amplitudes times 0.9: loss in J {100 * j_loss:.3f} %, "
      f"in linear formula {100 * lin_loss:.3f} %")

rows = []
for threshold in (1e-4, 1e-5, 1e-6, 1e-7):
    proj = np.zeros((n_val, n_val, n_vir, n_vir))
    sizes = []
    for (i, j), (occupation, vectors) in pno.items():
        kept = vectors[:, occupation > threshold]
        proj[i, j] = proj[j, i] = kept @ kept.T
        sizes.append(kept.shape[1])
    rows.append((threshold, np.mean(sizes)) + analyse(proj))
errors = [row[3] for row in rows]
assert all(a > b for a, b in zip(errors, errors[1:]))

print("Re-solved amplitudes in PNO domains (q = discarded part):")
print("threshold  PNOs/pair  J_min (Eh)   error (Eh)  error (kJ/mol)")
for thr, size, energy, err, qn, ce, le in rows:
    print(f"{thr:8.0e} {size:9.2f}  {energy:.8f}  {err:.3e}  "
          f"{err * HARTREE_KJMOL:.4f}")
print("threshold  norm q     error/q^2 (Eh)  relative amplitude error (%)")
for thr, size, energy, err, qn, ce, le in rows:
    print(f"{thr:8.0e}  {qn:.3e}  {err / qn**2:.4f}  "
          f"{100 * np.sqrt(err / abs(e2)):.3f}")
print("Exact amplitudes cut, not re-solved:")
print("threshold  error of J (Eh)  error of linear formula (Eh)")
for thr, size, energy, err, qn, ce, le in rows:
    print(f"{thr:8.0e}  {ce:.3e}  {le:.3e}")

# dropping distant pairs altogether
pair_cutoff = 3.0
centres = np.einsum("xmn,mi,ni->ix", mol.intor("int1e_r"), c_loc, c_loc)
centres = centres * BOHR_ANGSTROM
distance = np.linalg.norm(centres[:, None] - centres[None, :], axis=2)
keep_pair = distance < pair_cutoff
n_dropped = int(np.sum(~keep_pair)) // 2
assert n_dropped > 0
pair_proj = keep_pair[:, :, None, None] * np.eye(n_vir)
energy, err, qn, ce, le = analyse(pair_proj)
print(f"Pairs beyond {pair_cutoff} angstrom dropped: {n_dropped} of "
      f"{len(pno)}")
print(f"Pair dropping: error {err:.3e} Eh = {err * HARTREE_KJMOL:.4f} "
      f"kJ/mol, norm q {qn:.3e}")
print(f"Pair dropping: error/q^2 {err / qn**2:.4f} Eh")

# weakening the couplings between localized occupied orbitals
coupling = f_occ - np.diag(f_diag)


def weakened(s):
    t = closed_form_amplitudes(f_occ - s * coupling)
    return inner(t, k_int) - e2, j_of(t) - e2


w_t = apply_a(t_exact, -coupling, np.zeros_like(f_vir))
slope = inner(t_exact, w_t)
lin1, quad1 = weakened(0.01)
lin2, quad2 = weakened(0.02)
lin_minus, _ = weakened(-0.01)
assert abs((lin1 - lin_minus) / 0.02 - slope) < 1e-5
assert abs(lin2 / lin1 - 2) < 0.1
assert abs(quad2 / quad1 - 4) < 0.1
lin_all, quad_all = weakened(1.0)
assert quad_all > 0
print("Occupied couplings weakened by fraction s:")
print("s      error of linear formula (Eh)  error of J (Eh)")
for s, a, b in ((0.01, lin1, quad1), (0.02, lin2, quad2),
                (1.0, lin_all, quad_all)):
    print(f"{s:.2f}   {a:.4e}   {b:.4e}")
print(f"Ratios s=0.02 to s=0.01: linear {lin2 / lin1:.3f}, "
      f"J {quad2 / quad1:.3f}")
print(f"Predicted slope of linear error: {slope:.6f} Eh")
print("checks complete")
```

Running it gives:

```
H4 chain, STO-3G, positions (angstrom): [0.0, 0.8, 2.0, 2.8]
H4 determinants in the space: 36
H4 E2 from eigenvalue curvature: -0.02958160 Eh
H4 E2 from J at first-order state: -0.02958160 Eh
H4 J, random doubles, explicit states: 0.37997381 Eh
H4 J, same doubles, amplitude formula: 0.37997381 Eh
H4 highest state: E2 = 0.03675 Eh, trial J = -0.67757 Eh
Propane MP2/6-31G*: C-C 1.53 angstrom, C-H 1.09 angstrom
Frozen core / valence / virtual orbitals: 3 / 10 / 45
Hartree-Fock energy: -118.261236 Eh
Exact E2 (all amplitudes): -0.39387424 Eh = -1034.117 kJ/mol
Norm of exact first-order function: 0.36311
Double-excitation energies: D_min 1.3924, D_max 8.1981 Eh
Amplitudes times 0.9: loss in J 1.000 %, in linear formula 10.000 %
Re-solved amplitudes in PNO domains (q = discarded part):
threshold  PNOs/pair  J_min (Eh)   error (Eh)  error (kJ/mol)
   1e-04      4.35  -0.36518106  2.869e-02  75.3339
   1e-05      9.91  -0.38794581  5.928e-03  15.5651
   1e-06     16.58  -0.39276687  1.107e-03  2.9074
   1e-07     25.33  -0.39366415  2.101e-04  0.5516
threshold  norm q     error/q^2 (Eh)  relative amplitude error (%)
   1e-04  9.186e-02  3.4001  26.990
   1e-05  4.109e-02  3.5110  12.268
   1e-06  1.772e-02  3.5279  5.302
   1e-07  7.939e-03  3.3337  2.310
Exact amplitudes cut, not re-solved:
threshold  error of J (Eh)  error of linear formula (Eh)
   1e-04  2.893e-02  2.608e-02
   1e-05  6.008e-03  4.950e-03
   1e-06  1.129e-03  8.296e-04
   1e-07  2.171e-04  1.181e-04
Pairs beyond 3.0 angstrom dropped: 5 of 55
Pair dropping: error 1.230e-03 Eh = 3.2285 kJ/mol, norm q 2.200e-02
Pair dropping: error/q^2 2.5399 Eh
Occupied couplings weakened by fraction s:
s      error of linear formula (Eh)  error of J (Eh)
0.01   1.2468e-04   3.4163e-07
0.02   2.4867e-04   1.3651e-06
1.00   9.1824e-03   3.2983e-03
Ratios s=0.02 to s=0.01: linear 1.995, J 3.996
Predicted slope of linear error: 0.012502 Eh
checks complete
```
